# Photon and Electron Attenuation in Photoelectron Film Thickness: verification in Python

```python
"""Photoelectron film thickness with photon and electron attenuation.

Result under test: the signal from depth z in a film varies as exp(-z/D),
    1/D = 1/(L cos(theta)) + mu/sin(alpha),
and the thickness is d = D ln(1 + R/Rinf).
alpha: X-ray glancing angle from the surface; theta: emission from the normal;
L: electron attenuation length; mu: photon attenuation coefficient;
R: film/substrate signal ratio; Rinf: same ratio for thick references;
g = mu L cos(theta)/sin(alpha): fractional thickness bias for straight rays
    if photons are omitted from D and Rinf is measured.
Refractive index: n = 1 - delta + i beta. Lengths are in nm.
Material parameters are round, rough values for oxide on silicon.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import solve_toeplitz
from scipy.optimize import brentq
from scipy.special import expn

photon_energy = 1487.0
wavelength = constants.h * constants.c / (photon_energy * constants.e) * 1e9
k = 2 * np.pi / wavelength
d, L_f, L_s = 5.0, 3.5, 3.0
mu_f, mu_s = 1 / 4000.0, 1 / 8000.0
delta_f, delta_s = 2.0e-4, 1.9e-4
density_ratio = 0.45
alpha = np.radians(4.0)
tolerance, safety = 0.01, 3.0


def combined_depth(L, mu, angle, theta=0.0):
    return 1 / (1 / (L * np.cos(theta)) + mu / np.sin(angle))


def normal_wave_number(delta, mu, angle):
    beta = mu * wavelength / (4 * np.pi)
    n = 1 - delta + 1j * beta
    return k * np.sqrt(n**2 - np.cos(angle)**2)


# Explicit path integrals, including a strong absorber and oblique emission.
def path_ratio(m_f, m_s, angle, theta):
    def film_survival(z):
        return np.exp(-m_f * z / np.sin(angle)) * np.exp(-z / (L_f * np.cos(theta)))

    def substrate_survival(z):
        return np.exp(-m_s * z / np.sin(angle)) * np.exp(-z / (L_s * np.cos(theta)))

    film = quad(film_survival, 0, d, epsabs=1e-12, epsrel=1e-12)[0]
    film_bulk = quad(film_survival, 0, 150, epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    sub_bulk = quad(substrate_survival, 0, 150, epsabs=1e-12,
                    epsrel=1e-12, limit=200)[0]
    R = density_ratio * film / (film_survival(d) * sub_bulk)
    return R, density_ratio * film_bulk / sub_bulk


strong_angle, strong_theta = np.radians(10), np.radians(40)
strong_f, strong_s = 1 / 200.0, 1 / 500.0
R_strong, ref_strong = path_ratio(strong_f, strong_s, strong_angle, strong_theta)
D_strong = combined_depth(L_f, strong_f, strong_angle, strong_theta)
assert abs(D_strong * np.log1p(R_strong / ref_strong) - d) < 1e-7
Lc = L_f * np.cos(strong_theta)
g_strong = strong_f * Lc / np.sin(strong_angle)
assert abs(Lc * np.log1p(R_strong / ref_strong) / d - 1 - g_strong) < 1e-7

# The calculated-reference bias must have a second-order remainder.
R0 = density_ratio * L_f / L_s
remainders = []
for scale in (0.1, 0.05):
    R_test, _ = path_ratio(scale * strong_f, scale * strong_s,
                           strong_angle, strong_theta)
    gf = scale * strong_f * Lc / np.sin(strong_angle)
    gs = scale * strong_s * L_s * np.cos(strong_theta) / np.sin(strong_angle)
    linear = gf * d + Lc * (gs - gf) * (1 - np.exp(-d / Lc))
    remainders.append(Lc * np.log1p(R_test / R0) - d - linear)
assert 3.5 < remainders[0] / remainders[1] < 4.5


# Wave equation in the film, with an outgoing wave in the substrate.
def wave_relative_ratio(angle, substrate_delta):
    k0 = k * np.sin(angle)
    kf = normal_wave_number(delta_f, mu_f, angle)
    ks = normal_wave_number(substrate_delta, mu_s, angle)
    grid = np.linspace(d, 0, 1001)
    solution = solve_ivp(lambda z, y: [y[1], -kf**2 * y[0]], (d, 0),
                         np.array([1 + 0j, 1j * ks]), t_eval=grid,
                         method="DOP853", rtol=1e-10, atol=1e-12)
    assert solution.success
    E, slope = solution.y
    incident = (E[-1] + slope[-1] / (1j * k0)) / 2
    intensity = np.abs(E / incident)**2
    film = simpson((intensity * np.exp(-grid / L_f))[::-1], x=grid[::-1])
    sub_bulk_depth = 1 / (1 / L_s + 2 * ks.imag)
    substrate = intensity[0] * np.exp(-d / L_f) * sub_bulk_depth
    film_ref = abs(2 * k0 / (k0 + kf))**2 / (1 / L_f + 2 * kf.imag)
    sub_ref = abs(2 * k0 / (k0 + ks))**2 * sub_bulk_depth
    return (film / substrate) / (film_ref / sub_ref)


wave_rows = []
for degrees in (4, 10, 20, 45):
    angle = np.radians(degrees)
    relative = wave_relative_ratio(angle, delta_s)
    wave_bias = L_f * np.log1p(relative) - d
    ray_bias = d * mu_f * L_f / np.sin(angle)
    assert abs(wave_bias / ray_bias - 1) < 0.25
    wave_rows.append((degrees, ray_bias, wave_bias))

D_f = combined_depth(L_f, mu_f, alpha)
D_s = combined_depth(L_s, mu_s, alpha)
g_f = mu_f * L_f / np.sin(alpha)
g_s = mu_s * L_s / np.sin(alpha)
R, R_ref = path_ratio(mu_f, mu_s, alpha, 0)
assert abs(R_ref / (density_ratio * D_f / D_s) - 1) < 1e-8
d_combined = D_f * np.log1p(R / R_ref)
d_no_photon = L_f * np.log1p(R / R_ref)
d_calculated_ref = L_f * np.log1p(R / R0)
d_wave = D_f * np.log1p(wave_relative_ratio(alpha, delta_s))
assert abs(d_wave - d) < 0.3 * g_f * d
wave_errors = [D_f * np.log1p(wave_relative_ratio(alpha, value)) - d
               for value in np.linspace(1.7e-4, 2.2e-4, 6)]
assert max(np.abs(wave_errors)) < g_f * d

# Refraction correction and reflectivity above the critical angle.
refraction_rows = []
for multiple in (1.5, 2.0, 3.0, 5.0):
    angle = np.arcsin(multiple * np.sqrt(2 * delta_f))
    kz = normal_wave_number(delta_f, mu_f, angle)
    exact_factor = 2 * kz.imag * np.sin(angle) / mu_f
    root = np.sqrt(1 - 1 / multiple**2)
    assert abs(exact_factor * root - 1) < 0.01
    reflectivity = abs((k * np.sin(angle) - kz) / (k * np.sin(angle) + kz))**2
    if multiple >= 2:
        assert abs(reflectivity / ((1 - root) / (1 + root))**2 - 1) < 0.05
    refraction_rows.append((multiple, exact_factor, reflectivity))

critical_angle = np.arcsin(np.sqrt(2 * delta_f))
safe_angle = np.arcsin(safety * np.sqrt(2 * delta_f))
threshold = np.arcsin(mu_f * L_f / tolerance)
threshold_wave = brentq(lambda a: 2 * L_f * normal_wave_number(
    delta_f, mu_f, a).imag - tolerance, np.radians(2), np.radians(40))
threshold_refracted = np.arcsin(np.sqrt((mu_f * L_f / tolerance)**2 + 2 * delta_f))
assert abs(np.sin(threshold_wave) / np.sin(threshold_refracted) - 1) < 1e-3
assert abs(np.sin(threshold_wave) / np.sin(threshold) - 1) < 0.05
overlap_1 = mu_f * L_f / (tolerance * safety * np.sqrt(2 * delta_f))
overlap_5 = mu_f * L_f / (0.05 * safety * np.sqrt(2 * delta_f))
safe_decay = 2 * L_f * normal_wave_number(delta_f, mu_f, safe_angle).imag
assert (safe_decay > tolerance) == (overlap_1 > 1)
assert (safe_decay > 0.05) == (overlap_5 > 1)


# Isotropic elastic scattering: reciprocal depth response in a half-space.
def scattering_response(cells, albedo, photon_rate):
    total_path = L_f * (1 - albedo)
    h = d / total_path / cells
    index = np.arange(16 * cells)
    midpoint = (index + 0.5) * h
    kernel = 0.5 * albedo * (expn(2, np.abs(index - 0.5) * h)
                             - expn(2, (index + 0.5) * h))
    kernel[0] = albedo * (1 - expn(2, h / 2))
    matrix_column = -kernel
    matrix_column[0] += 1
    response = solve_toeplitz(matrix_column, np.exp(-midpoint))
    surface = 1 + 0.5 * albedo * np.sum(
        (expn(2, index * h) - expn(2, (index + 1) * h)) * response)
    weighted = response * np.exp(-photon_rate * midpoint * total_path)
    log_ratio = np.log(weighted.sum() / weighted[cells:].sum())
    return log_ratio, surface


albedo = 0.1
photon_rate = mu_f / np.sin(alpha)
log_coarse, _ = scattering_response(40, albedo, photon_rate)
log_fine, surface_response = scattering_response(80, albedo, photon_rate)
log_dark, _ = scattering_response(80, albedo, 0.0)
nodes, weights = np.polynomial.legendre.leggauss(48)
nodes, weights = (nodes + 1) / 2, weights / 2
H = np.ones_like(nodes)
for _ in range(60):
    integral = (weights * H / (nodes[:, None] + nodes)).sum(axis=1)
    H = 1 / (1 - 0.5 * albedo * nodes * integral)
H_normal = 1 / (1 - 0.5 * albedo * np.sum(weights * H / (1 + nodes)))
assert abs(surface_response - H_normal) < 1e-3
d_scattering = D_f * log_fine
mesh_shift = D_f * (log_fine - log_coarse)
assert abs(mesh_shift) < 0.005
scattered_photon_bias = L_f * (log_fine - log_dark)
assert abs(scattered_photon_bias / (g_f * d) - 1) < 0.1

# Instrumental effects and uncertainty in the electron attenuation length.
theta_grid = np.linspace(0, np.radians(10), 501)
D_theta = combined_depth(L_f, mu_f, alpha, theta_grid)
Ds_theta = combined_depth(L_s, mu_s, alpha, theta_grid)
solid = np.sin(theta_grid)
film_cone = simpson(solid * D_theta * (1 - np.exp(-d / D_theta)), x=theta_grid)
sub_cone = simpson(solid * Ds_theta * np.exp(-d / D_theta), x=theta_grid)
ref_cone = simpson(solid * D_theta, x=theta_grid) / simpson(solid * Ds_theta, x=theta_grid)
cone_error = D_f * np.log1p(film_cone / sub_cone / ref_cone) - d
L_error = combined_depth(1.1 * L_f, mu_f, alpha) * np.log1p(R / R_ref) - d
g_misaligned = mu_f * L_f / np.sin(alpha - np.radians(0.5))

# Rough hard-X-ray comparison near 6 keV.
hard_L, hard_length, hard_delta = 11.0, 55000.0, 1.3e-5
hard_safe_sine = safety * np.sqrt(2 * hard_delta)
hard_g = hard_L / hard_length / hard_safe_sine
hard_threshold = np.arcsin(hard_L / hard_length / tolerance)

print(f"Photon energy: {photon_energy:.0f} eV; wavelength: {wavelength:.4f} nm")
print(f"True film thickness: {d:.2f} nm")
print(f"Electron lengths, film and substrate: {L_f:.2f}, {L_s:.2f} nm")
print(f"Photon lengths, film and substrate: {1/mu_f:.0f}, {1/mu_s:.0f} nm")
print(f"Index decrements, film and substrate: {delta_f:.2e}, {delta_s:.2e}")
print(f"Emitter density ratio film/substrate: {density_ratio:.2f}")
print(f"Glancing angle: {np.degrees(alpha):.2f} deg; emission angle: 0 deg")
print(f"Photon normal depth in film: {np.sin(alpha)/mu_f:.2f} nm")
print(f"Combined depths, film and substrate: {D_f:.4f}, {D_s:.4f} nm")
print(f"Photon parameters g, film and substrate: {g_f:.5f}, {g_s:.5f}")
print(f"Signal ratio R: {R:.5f}; reference ratio Rinf: {R_ref:.5f}")
print(f"Reference ratio calculated without photons: {R0:.5f}")
print(f"Thickness with combined depth: {d_combined:.4f} nm")
print(f"Thickness without photons, measured reference: {d_no_photon:.4f} nm")
print(f"Thickness without photons, calculated reference: {d_calculated_ref:.4f} nm")
print(f"Critical angle: {np.degrees(critical_angle):.3f} deg")
print(f"Safe limit at {safety:.0f} times critical sine: {np.degrees(safe_angle):.3f} deg")
print(f"1% threshold, straight rays: {np.degrees(threshold):.3f} deg")
print(f"1% threshold, complex wave number: {np.degrees(threshold_wave):.3f} deg")
print(f"Overlap number for 1% and 5%: {overlap_1:.3f}, {overlap_5:.3f}")
print(f"Photon parameter at safe limit, ray and wave: "
      f"{mu_f*L_f/np.sin(safe_angle):.5f}, {safe_decay:.5f}")
for multiple, factor, reflectivity in refraction_rows:
    print(f"Sine/critical sine {multiple:.1f}: photon-rate factor {factor:.4f}, "
          f"reflectivity {reflectivity:.2e}")
for degrees, ray_bias, wave_bias in wave_rows:
    print(f"At {degrees:2d} deg: thickness error without photons in D, ray {ray_bias:.4f} nm, "
          f"wave {wave_bias:.4f} nm")
print(f"Combined-formula thickness from wave signals: {d_wave:.4f} nm")
print(f"Wave error range, substrate delta 1.7e-4 to 2.2e-4: "
      f"{min(wave_errors):+.4f} to {max(wave_errors):+.4f} nm")
print(f"Elastic model albedo: {albedo:.2f}; inelastic length: {L_f:.2f} nm")
print(f"Thickness from scattered signals: {d_scattering:.4f} nm")
print(f"Scattering mesh-halving shift: {mesh_shift:+.6f} nm")
print(f"Thickness shift from adding photon attenuation to scattering model, analysed with L: {scattered_photon_bias:.4f} nm")
print(f"Thickness error if film L is 10% too large, measured reference: {L_error:+.4f} nm")
print(f"Thickness error from 10 deg half-angle acceptance: {cone_error:+.4f} nm")
print(f"Photon parameter if angle is 0.5 deg lower: {g_misaligned:.5f}")
print(f"Hard X-ray inputs: L {hard_L:.1f} nm, photon length {hard_length:.0f} nm, "
      f"delta {hard_delta:.2e}")
print(f"Hard X-ray safe limit: {np.degrees(np.arcsin(hard_safe_sine)):.3f} deg; "
      f"photon parameter there: {hard_g:.5f}")
print(f"Hard X-ray 1% threshold: {np.degrees(hard_threshold):.3f} deg")
print("verified")
```

It prints:

```
Photon energy: 1487 eV; wavelength: 0.8338 nm
True film thickness: 5.00 nm
Electron lengths, film and substrate: 3.50, 3.00 nm
Photon lengths, film and substrate: 4000, 8000 nm
Index decrements, film and substrate: 2.00e-04, 1.90e-04
Emitter density ratio film/substrate: 0.45
Glancing angle: 4.00 deg; emission angle: 0 deg
Photon normal depth in film: 279.03 nm
Combined depths, film and substrate: 3.4566, 2.9840 nm
Photon parameters g, film and substrate: 0.01254, 0.00538
Signal ratio R: 1.69322; reference ratio Rinf: 0.52128
Reference ratio calculated without photons: 0.52500
Thickness with combined depth: 5.0000 nm
Thickness without photons, measured reference: 5.0627 nm
Thickness without photons, calculated reference: 5.0437 nm
Critical angle: 1.146 deg
Safe limit at 3 times critical sine: 3.440 deg
1% threshold, straight rays: 5.020 deg
1% threshold, complex wave number: 5.149 deg
Overlap number for 1% and 5%: 1.458, 0.292
Photon parameter at safe limit, ray and wave: 0.01458, 0.01546
Sine/critical sine 1.5: photon-rate factor 1.3406, reflectivity 2.14e-02
Sine/critical sine 2.0: photon-rate factor 1.1543, reflectivity 5.19e-03
Sine/critical sine 3.0: photon-rate factor 1.0604, reflectivity 8.72e-04
Sine/critical sine 5.0: photon-rate factor 1.0204, reflectivity 1.05e-04
At  4 deg: thickness error without photons in D, ray 0.0627 nm, wave 0.0680 nm
At 10 deg: thickness error without photons in D, ray 0.0252 nm, wave 0.0254 nm
At 20 deg: thickness error without photons in D, ray 0.0128 nm, wave 0.0128 nm
At 45 deg: thickness error without photons in D, ray 0.0062 nm, wave 0.0062 nm
Combined-formula thickness from wave signals: 5.0053 nm
Wave error range, substrate delta 1.7e-4 to 2.2e-4: -0.0007 to +0.0092 nm
Elastic model albedo: 0.10; inelastic length: 3.50 nm
Thickness from scattered signals: 5.4030 nm
Scattering mesh-halving shift: -0.000023 nm
Thickness shift from adding photon attenuation to scattering model, analysed with L: 0.0622 nm
Thickness error if film L is 10% too large, measured reference: +0.4932 nm
Thickness error from 10 deg half-angle acceptance: +0.0377 nm
Photon parameter if angle is 0.5 deg lower: 0.01433
Hard X-ray inputs: L 11.0 nm, photon length 55000 nm, delta 1.30e-05
Hard X-ray safe limit: 0.876 deg; photon parameter there: 0.01307
Hard X-ray 1% threshold: 1.146 deg
verified
```
